**Ion model and Hartree–Fock test of the Si 2p shift per oxygen**

The minimal model gives the initial-state shift $\delta(f-C/d)$, where $\delta$ is the charge moved per bond, $f$ the repulsion between a 2p and a valence electron, $C=e^2/(4\pi\varepsilon_0)$ and $d$ the Si–O distance. The program asserts that $f$ from Coulomb and exchange integrals reproduces the computed 2p rise on removal of all valence electrons within 6%, and that $f$ with contraction reproduces the rise at $\delta=0.4$ within 0.3 eV. It also asserts that a point charge at the oxygen site acts on the 2p shell as $C/d$ within 0.1%. For trisilane with inserted oxygens it asserts a first shift between 0.2 and 2 eV, a ratio of the two-oxygen to the one-oxygen shift within 0.6 of two, and agreement of the two-oxygen shift with the potential over a fixed 2p shell within 0.4 eV. For a high-spin $s^1p^3$ silicon atom, the output gives 1.70 eV per oxygen for the minimal model at $\delta=0.4$, 0.68 eV with the contraction of a free ion, and 0.01 eV for a frozen cloud with a bridging oxygen. The value of 0.68 eV leaves out the response of the valence cloud to the oxygen charge, which is a large effect: a self-consistent silicon ion of charge $+0.4e$ with a point charge $-0.4e$ at the oxygen site gives about 1.5 eV. The Hartree–Fock shift averages 0.79 eV per oxygen in the 6-31G* basis used here, and about 0.6 eV in a larger triple-zeta basis. The ion model with intrinsic-atomic-orbital charges does not reproduce it: for two oxygens it gives 0.30 eV frozen and −1.69 eV contracted, against 1.58 eV.

## Numerical verification

```python
"""Initial-state Si 2p shift per oxygen neighbour: ion model and its limits.

Result under test: a bond that moves charge delta from Si to O shifts the
2p binding energy by delta*(f - C/d), if the valence cloud keeps its shape
and only the central Si supplies charge. f = repulsion of a 2p electron by
one valence electron, C = e^2/(4 pi eps0), d = Si-O distance.
Valence contraction in a free ion replaces f by a smaller constant k; the
response of the valence cloud to the O charge is left out. A bridging O also
takes delta from an outer Si at distance D, adding -delta*C*(1/d - 1/D).
Independent check: Hartree-Fock 2p energies of the central Si in trisilane
with 0, 1 or 2 oxygens inserted in its Si-Si bonds. Positive = deeper level.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, lo
from pyscf.lo import iao

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom

delta = 0.4
d_sio = 1.61
angle = 144.0
d_outer = 2 * d_sio * np.sin(np.radians(angle / 2))

# Silicon atom with a spherical s1p3 valence shell and adjustable charge
atom = gto.M(atom="Si 0 0 0", basis="cc-pvtz", spin=4, verbose=0)


def atom_scf(charge):
    """UHF atom; the four valence spin orbitals share 4-charge electrons."""
    mf = scf.UHF(atom)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, atom.nao))
        occ[:, :5] = 1.0
        occ[0, 5:9] = (4.0 - charge) / 4.0
        return occ

    mf.get_occ = occupations
    mf.kernel()
    assert mf.converged
    binding = -HARTREE * np.mean([mf.mo_energy[s][2:5] for s in (0, 1)])
    return binding, mf


def valence_repulsion(mf):
    """Coulomb minus spin-averaged exchange of 2p with one valence electron."""
    valence = mf.mo_coeff[0][:, 5:9]
    coulomb, exchange = scf.hf.get_jk(atom, valence @ valence.T / 4)
    up, down = mf.mo_coeff[0][:, 2:5], mf.mo_coeff[1][:, 2:5]
    energy_up = np.trace(up.T @ (coulomb - exchange) @ up) / 3
    energy_down = np.trace(down.T @ coulomb @ down) / 3
    return HARTREE * (energy_up + energy_down) / 2


binding_neutral, neutral = atom_scf(0.0)
binding_delta, charged = atom_scf(delta)


def onsite_shift(charge):
    return atom_scf(charge)[0] - binding_neutral


k_response = (binding_delta - binding_neutral) / delta
f_neutral = valence_repulsion(neutral)
f_charged = valence_repulsion(charged)
k_all_removed = onsite_shift(4.0) / 4

# Removing the whole valence shell leaves nothing to contract but the core;
# the tolerance allows for that core response
assert abs(k_all_removed / f_neutral - 1) < 0.06
# Contraction must account for the reduced response at small charge
shift_with_contraction = 4 * f_neutral - (4 - delta) * f_charged
assert abs(shift_with_contraction - delta * k_response) < 0.3
assert f_charged > f_neutral and k_response < f_neutral

valence = neutral.mo_coeff[0][:, 5:9]
core_2p = neutral.mo_coeff[0][:, 2:5]
with atom.with_rinv_origin((0.0, 0.0, 0.0)):
    inv_r = atom.intor("int1e_rinv")
at_nucleus = HARTREE * np.einsum("pi,pq,qi->", valence, inv_r, valence) / 4
assert at_nucleus > f_neutral

# A point charge at the oxygen site must act on the 2p shell as C/d
with atom.with_rinv_origin((0.0, 0.0, d_sio / BOHR)):
    inv_far = atom.intor("int1e_rinv")
point_on_2p = HARTREE * np.einsum("pi,pq,qi->", core_2p, inv_far, core_2p) / 3
assert abs(point_on_2p / (COULOMB / d_sio) - 1) < 1e-3

shift_frozen = delta * (f_neutral - COULOMB / d_sio)
shift_contracted = delta * (k_response - COULOMB / d_sio)
outer_change = -delta * COULOMB * (1 / d_sio - 1 / d_outer)
delta_one_ev = 1.0 / (f_neutral - COULOMB / d_sio)
assert 0.3 < shift_frozen < 3.0
assert shift_frozen + outer_change < 0.5 * shift_frozen

# Molecules: the central Si keeps two H and has two silyl arms
d_sisi, d_sih = 2.35, 1.48
s_t, c_t = np.sqrt(2 / 3), np.sqrt(1 / 3)

# Fixed 2p shell of a free atom, used as a probe of the molecular potential
probe_atom = gto.M(atom="Si 0 0 0", basis="6-31g*", spin=2, verbose=0)
probe_scf = scf.UHF(probe_atom).run()
probe_2p = probe_scf.mo_coeff[0][:, 2:5]


def build_molecule(n_oxygen):
    atoms = [("Si", np.zeros(3))]
    for sign in (1, -1):
        atoms.append(("H", d_sih * np.array([0.0, sign * s_t, -c_t])))
    for arm, sign in enumerate((1, -1)):
        along = np.array([sign * s_t, 0.0, c_t])
        across = np.array([sign * c_t, 0.0, -s_t])
        if arm < n_oxygen:
            oxygen = d_sio * along
            atoms.append(("O", oxygen))
            bend = np.radians(180.0 - angle)
            along, across = (np.cos(bend) * along + np.sin(bend) * across,
                             np.cos(bend) * across - np.sin(bend) * along)
            silicon = oxygen + d_sio * along
        else:
            silicon = d_sisi * along
        atoms.append(("Si", silicon))
        normal = np.cross(along, across)
        for phi in 2 * np.pi * np.arange(3) / 3:
            ring = np.cos(phi) * across + np.sin(phi) * normal
            atoms.append(("H", silicon + d_sih * (along + np.sqrt(8) * ring) / 3))
    return gto.M(atom=atoms, basis="6-31g*", verbose=0)


def analyse(n_oxygen):
    mol = build_molecule(n_oxygen)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-8
    mf.kernel()
    assert mf.converged
    overlap, density = mf.get_ovlp(), mf.make_rdm1()
    window = np.where((mf.mo_energy > -5.2) & (mf.mo_energy < -3.5))[0]
    assert len(window) == 9  # three 2p orbitals on each of three Si
    first, last = mol.aoslice_by_atom()[0][2:4]
    orbitals = mf.mo_coeff[:, window]
    weight = np.sum((orbitals * (overlap @ orbitals))[first:last], axis=0)
    assert abs(weight.sum() - 3) < 0.05
    binding = -HARTREE * (weight @ mf.mo_energy[window]) / weight.sum()

    # Classical electrostatic energy of an electron in the fixed 2p shell
    electrostatic = mol.intor("int1e_nuc") + mf.get_j(mol, density)
    block = electrostatic[first:last, first:last]
    potential = -HARTREE * np.trace(probe_2p.T @ block @ probe_2p) / 3

    # Charges from intrinsic atomic orbitals
    local = iao.iao(mol, mf.mo_coeff[:, mf.mo_occ > 0])
    local = lo.vec_lowdin(local, overlap)
    population = np.diag(local.T @ overlap @ density @ overlap @ local)
    charges = mol.atom_charges().astype(float)
    labels = iao.reference_mol(mol).ao_labels(fmt=None)
    for label, electrons in zip(labels, population):
        charges[label[0]] -= electrons
    assert abs(charges.sum()) < 1e-5
    distance = np.linalg.norm(mol.atom_coords()[1:] - mol.atom_coord(0), axis=1)
    neighbours = COULOMB * np.sum(charges[1:] / (distance * BOHR))
    oxygen = [charges[i] for i in range(mol.natm) if mol.atom_symbol(i) == "O"]
    return dict(binding=binding, potential=potential, charge=charges[0],
                onsite=onsite_shift(charges[0]), neighbours=neighbours,
                oxygen=np.mean(oxygen) if oxygen else None)


results = [analyse(n) for n in range(3)]


def change(key, n):
    return results[n][key] - results[0][key]


hf_one, hf_two = change("binding", 1), change("binding", 2)
assert 0.2 < hf_one < 2.0
assert abs(hf_two / hf_one - 2) < 0.6
# The tolerance allows for exchange and for the response of the core itself
assert abs(change("potential", 2) - hf_two) < 0.4

print(f"Coulomb constant C: {COULOMB:.4f} eV angstrom")
print(f"Chosen charge transfer per bond delta: {delta:.2f} e")
print(f"Chosen Si-O distance d: {d_sio:.2f} angstrom")
print(f"Chosen Si-O-Si angle: {angle:.0f} degrees")
print(f"Distance to outer Si, D: {d_outer:.3f} angstrom")
print(f"Atom: C<1/r> of valence shell at nucleus: {at_nucleus:.2f} eV per e")
print(f"Atom: frozen f felt by 2p, neutral: {f_neutral:.2f} eV per e")
print(f"Atom: frozen f felt by 2p, charge delta: {f_charged:.2f} eV per e")
print(f"Atom: k with all valence removed: {k_all_removed:.2f} eV per e")
print(f"Atom: k with free contraction: {k_response:.2f} eV per e")
print(f"Atom: 2p rise at charge delta, SCF: {delta * k_response:.2f} eV")
print(f"Atom: same from f and contraction: {shift_with_contraction:.2f} eV")
print(f"Oxygen-site potential C/d: {COULOMB / d_sio:.2f} eV per e")
print(f"Same, averaged over the 2p shell: {point_on_2p:.2f} eV per e")
print(f"Outer-Si potential C/D: {COULOMB / d_outer:.2f} eV per e")
print(f"On-site term delta*f: {delta * f_neutral:.2f} eV")
print(f"Neighbour term -delta*C/d: {-delta * COULOMB / d_sio:.2f} eV")
print(f"Shift per O, minimal frozen model: {shift_frozen:.2f} eV")
print(f"Shift per O, free contraction: {shift_contracted:.2f} eV")
print(f"Change from outer Si transfer: {outer_change:.2f} eV")
print(f"Shift per O, frozen and bridging: {shift_frozen + outer_change:.2f} eV")
print(f"Shift per O, contracted and bridging: "
      f"{shift_contracted + outer_change:.2f} eV")
print(f"delta giving 1 eV in the minimal model: {delta_one_ev:.3f} e")
for n, item in enumerate(results):
    print(f"Molecule, {n} O: charge of central Si: {item['charge']:.3f} e")
    if n:
        frozen = f_neutral * change("charge", n)
        outside = change("neighbours", n)
        print(f"Molecule, {n} O: mean O charge: {item['oxygen']:.3f} e")
        print(f"Molecule, {n} O: HF 2p shift: {change('binding', n):.2f} eV")
        print(f"Molecule, {n} O: potential shift over fixed 2p: "
              f"{change('potential', n):.2f} eV")
        print(f"Molecule, {n} O: ion model, neighbour part: {outside:.2f} eV")
        print(f"Molecule, {n} O: ion model total, frozen: "
              f"{frozen + outside:.2f} eV")
        print(f"Molecule, {n} O: ion model total, contracted: "
              f"{change('onsite', n) + outside:.2f} eV")
print(f"HF 2p shift per O, mean of two insertions: {hf_two / 2:.2f} eV")
print("OK")
```

Running it gives:

```
Coulomb constant C: 14.3996 eV angstrom
Chosen charge transfer per bond delta: 0.40 e
Chosen Si-O distance d: 1.61 angstrom
Chosen Si-O-Si angle: 144 degrees
Distance to outer Si, D: 3.062 angstrom
Atom: C<1/r> of valence shell at nucleus: 14.39 eV per e
Atom: frozen f felt by 2p, neutral: 13.21 eV per e
Atom: frozen f felt by 2p, charge delta: 13.48 eV per e
Atom: k with all valence removed: 12.99 eV per e
Atom: k with free contraction: 10.65 eV per e
Atom: 2p rise at charge delta, SCF: 4.26 eV
Atom: same from f and contraction: 4.30 eV
Oxygen-site potential C/d: 8.94 eV per e
Same, averaged over the 2p shell: 8.94 eV per e
Outer-Si potential C/D: 4.70 eV per e
On-site term delta*f: 5.28 eV
Neighbour term -delta*C/d: -3.58 eV
Shift per O, minimal frozen model: 1.70 eV
Shift per O, free contraction: 0.68 eV
Change from outer Si transfer: -1.70 eV
Shift per O, frozen and bridging: 0.01 eV
Shift per O, contracted and bridging: -1.01 eV
delta giving 1 eV in the minimal model: 0.235 e
Molecule, 0 O: charge of central Si: 0.251 e
Molecule, 1 O: charge of central Si: 0.886 e
Molecule, 1 O: mean O charge: -0.971 e
Molecule, 1 O: HF 2p shift: 0.82 eV
Molecule, 1 O: potential shift over fixed 2p: 0.84 eV
Molecule, 1 O: ion model, neighbour part: -7.89 eV
Molecule, 1 O: ion model total, frozen: 0.50 eV
Molecule, 1 O: ion model total, contracted: -0.82 eV
Molecule, 2 O: charge of central Si: 1.403 e
Molecule, 2 O: mean O charge: -0.966 e
Molecule, 2 O: HF 2p shift: 1.58 eV
Molecule, 2 O: potential shift over fixed 2p: 1.61 eV
Molecule, 2 O: ion model, neighbour part: -14.91 eV
Molecule, 2 O: ion model total, frozen: 0.30 eV
Molecule, 2 O: ion model total, contracted: -1.69 eV
HF 2p shift per O, mean of two insertions: 0.79 eV
OK
```
